How uniform wafer curvature broadens a rocking curve without mosaic

**Question**

I measure symmetric X-ray rocking curves of epitaxial films: the sample is turned through the Bragg angle in a fixed beam, and an open detector collects everything diffracted near that reflection. I have been reading a broad curve as a sign of mosaic, that is, of crystal blocks tilted against one another. A colleague objects that a bent wafer would also give a broad curve, even if the film had no mosaic at all.

Is that right? How wide is the curve if the wafer has a uniform radius of curvature and the beam lights a finite length of it? As a test case, take a coherent germanium–tin film, 200 nm thick, on a 175 µm germanium wafer piece, with Cu Kα1 radiation and a beam 2 mm wide. How would I tell bending from mosaic?

**Answer**

Your colleague is right. Different parts of a bent crystal reach the Bragg condition at different sample settings, and the detector adds their contributions. The width follows from the geometry of a circle.

**The local Bragg condition**

Work in the diffraction plane. Let x run along the surface and z along its outward normal, with the goniometer axis at the origin. The surface has radius R, positive when convex, and the diffracting planes are parallel to it. The beam is parallel and monochromatic, and meets the surface at glancing angle ω at the axis. Its direction is

k = (cos ω, −sin ω).

A surface point at arc angle φ has position r and normal N:

r = (R sin φ, R cos φ − R),  N = (sin φ, cos φ).

The local glancing angle α satisfies

sin α = −k·N = sin ω cos φ − cos ω sin φ = sin(ω − φ),

so α = ω − φ. The ray striking this point is offset from the central ray by u, measured along (sin ω, cos ω), which is perpendicular to k:

u = R sin φ sin ω + R cos φ cos ω − R cos ω
  = R[cos(ω − φ) − cos ω].

Diffraction requires α = θ, where θ is the Bragg angle. Put ω = θ + δ and expand for small δ:

u = R[cos θ − cos(θ + δ)] ≈ R δ sin θ.

Each ray therefore has its own Bragg setting,

δ = u/(R sin θ).

The beam edges lie at u = ±w/2, where w is the beam width. Subtracting their settings gives the full spread

W = w/(|R| sin θ) = L/|R|,  L = w/sin θ,

where L is the illuminated length. The next term in the expansion shifts both edges equally, so it cancels from W at that order. If the sample length S is shorter than the footprint, S replaces L.

The parallel beam matters. If the rays diverge from a source at distance D, the ray at offset u is tilted by u/D, which lowers its glancing angle by that amount. Then α = ω − u/(R sin θ) − u/D, and setting α = θ gives

W = w |1/(R sin θ) + 1/D|.

Convex bending adds to the divergence. Concave bending opposes it, and cancels it to this order when |R| = D/sin θ. The rest of this answer uses the parallel beam.

**From the spread to the observed curve**

W is the width of the smearing function, which is not yet the full width at half maximum (FWHM) of the measured curve. Let I₀(δ) be the curve of a flat piece. With uniform illumination, equal intervals of u carry equal power, so the local settings s fill a uniform box:

I(δ) = (1/W) ∫ I₀(δ − s) ds,  −W/2 < s < W/2.

This adds intensities from different patches and ignores their interference. I tested that step by summing scattered amplitudes over a bent lattice of 100 layers with an illuminated length of 8000 layer spacings. For radii of 2×10⁵ and 4×10⁵ spacings, L/R is 40.0 and 20.0 mrad; the sums gave 39.85 and 20.10 mrad, measured at half the central plateau height.

A perfect film still has a finite I₀ because it has finite thickness. In single-scattering theory, N layers of spacing d contribute successive phases that differ from 2π by

χ = (4πd cos θ/λ) δ,

because the phase step is 4πd sin α/λ and its derivative supplies cos θ. The geometric sum has magnitude |sin(Nχ/2)/sin(χ/2)|. Near the peak sin(χ/2) ≈ χ/2, and with film thickness h = Nd,

Nχ/2 = 2πh cos θ δ/λ = πδ/b,  b = λ/(2h cos θ).

Normalised to unit peak, the flat curve is

I₀(δ) = sinc²(δ/b),  sinc v = sin(πv)/(πv).

Its area is b and its FWHM is 0.886b. To smear it, define P(v) as the integral of sinc² t from 0 to v. Integration by parts, with d[sin²(πt)]/dt = π sin(2πt), gives

P(v) = −sin²(πv)/(π²v) + (1/π) ∫₀ᵛ sin(2πt)/t dt
  = Si(2πv)/π − v sinc² v,

where Si is the sine integral. Substituting t = (δ − s)/b in the box average yields

I(δ) = (b/W) {P[(δ + W/2)/b] − P[(δ − W/2)/b]}.

The area remains b, so the curve becomes lower as it becomes wider.

Two limits show how the widths combine. For W ≪ b, expand I₀(δ − s) in s. The linear term averages to zero and the mean of s² is W²/12, so

I(δ) ≈ I₀(δ) + (W²/24) I₀″(δ).

Slight bending therefore changes the width only at second order in W. For W ≫ b, the centre is a plateau of height b/W. At δ = W/2 the second P is zero and the first approaches 1/2, so the intensity is half the plateau and the FWHM approaches W. Adding the two widths in quadrature is not a general rule.

**Your film**

The bending radius can be estimated from the film stress. Let the substrate have thickness t, let the film's free mismatch strain be ε, and give both the same biaxial modulus M. Measure z from the middle of the whole stack, of thickness H = t + h. The stack bends equally in both in-plane directions, and each direction contributes half of M times the strain squared, so the elastic energy per area is

U = M ∫ [e₀ + κz − f(z)]² dz,

where e₀ is a uniform strain, κ = 1/R, and f is ε in the film and zero in the substrate. Setting ∂U/∂κ = 0 removes the e₀ term, because z averages to zero, and leaves

κH³/12 = ε ∫(film) z dz = εh(H − h)/2 = εht/2.

Hence κ = 6εht/(t + h)³, and for h ≪ t

R = t²/(6εh).

With ε = 0.0070, a rough value for a few per cent of tin,

R = (175×10⁻⁶ m)²/(6 × 0.0070 × 200×10⁻⁹ m) = 3.65 m.

The film would be longer than the substrate if free, so the film side is convex.

For λ = 0.15406 nm and a rough film plane spacing of 0.1432 nm, sin θ = 0.15406/(2 × 0.1432) = 0.538 and θ = 32.5°. The footprint is 2.00 mm/0.538 = 3.72 mm, and

W = 3.72 mm/3.65 m = 1.02 mrad = 210 arcsec.

Tracing the edge rays onto the circle gives the same 210 arcsec. The thickness breadth is b = 94 arcsec, so the flat film has an FWHM of 0.886 × 94 = 83 arcsec. Smearing raises this to 214 arcsec and lowers the peak to 0.41 of its flat value. Quadrature would have predicted 226 arcsec.

If you assumed a flat wafer and a Gaussian spread of tilts, you would need a mosaic FWHM of 194 arcsec to reproduce the 214 arcsec. The model film contains none.

**Telling bending from mosaic**

Start by narrowing the beam, with the wafer and reflection unchanged. The model gives:

- 2.0 mm: 214 arcsec
- 1.0 mm: 114 arcsec
- 0.5 mm: 90 arcsec
- 0.2 mm: 84 arcsec

The width settles at the flat-film value, which on a real instrument includes the broadening by divergence and wavelength spread. Mosaic broadening would remain, provided the narrowed spot still covers many blocks with the same tilt distribution. Do not extrapolate with a straight line, since the approach to zero beam width is quadratic.

Then translate the sample along the diffraction plane, keeping its surface on the axis. A displacement x brings a surface tilted by x/R into the beam, so the peak moves by 57 arcsec per millimetre here, in a sense set by the direction of travel. Multiplying this slope by the footprint gives 57 × 3.72 ≈ 210 arcsec, which is W obtained without knowing R. If the measured slope is uniform but this product is much too small to explain the width, something besides bending is present. That may be the finite film thickness, so allow for the flat-film width before blaming mosaic.

An analyser in front of the detector does not settle the matter by itself. As the sample turns, a different patch comes to its Bragg angle, and its diffracted ray still leaves at about 2θ from the incident beam. Tilted mosaic blocks do the same. In the lattice sum with L/R = 40.0 mrad, a 20 mrad turn changed the mean scattering angle by 1.5 mrad, whereas specular reflection from one flat crystal would change it by 40 mrad. This argument needs W to be large compared with the intrinsic width. For your film W is only 2.2 times b, so the scattering angle follows the turn in part, most noticeably towards the edges of the curve.

Comparing reflection orders can also mislead. Consider flat domains of lateral length ℓ, thick enough that their vertical scattering vector is fixed. Let the incident and exit angles be θ + δ and θ + η. A fixed vertical component requires η = −δ, and the lateral component is then

q = (2π/λ) sin θ (δ − η) = (4π sin θ/λ) δ.

The domain's diffraction peak has integral breadth (area divided by height) 2π/ℓ in q, hence λ/(2ℓ sin θ) in δ. At fixed w, W has the same 1/sin θ dependence. Equating the two gives a false domain length

ℓ = λ|R|/(2w) = 140 nm

if the formula is applied to your W. Your film, at 200 nm, is too thin for the thick-domain assumption to hold closely, so this only indicates the size a routine analysis would report (the integral breadth of the smeared curve, 231 arcsec, gives 128 nm), not that of a real block that would give the same width. If instead the sample is shorter than the footprint, W = S/|R| does not depend on θ, and bending resembles a fixed spread of mosaic tilts.

**How far to trust these numbers**

The wafer piece is thin and the beam fairly wide, which favours the effect. With the same film and beam on a 700 µm wafer, R would be 16 times larger and W only about 13 arcsec, so bending would scarcely alter this film's curve. A real film may also relax partly: at this strain 200 nm is far above the equilibrium critical thickness of roughly 15 nm, so a coherent film is metastable. Halving ε halves W to 105 arcsec and gives an FWHM of 114 arcsec, if the spacing is held fixed and the dislocations that accompany relaxation are ignored; those can add genuine mosaic.

For a piece of 10 mm half-width, the bow is 14 µm, or 0.08 of the thickness, so the small-deflection estimate of R is reasonable. It would fail for a free 100 mm wafer with these layers, whose predicted bow of about 0.34 mm is twice its thickness. Gravity changes the curvature by roughly 1% for an edge-supported disc of 10 mm radius, and by more for a larger one. Clamping or glue can change R much more, so the radius should be measured as mounted.

A rough residual divergence of 12 arcsec and a wavelength spread worth 20 arcsec, treated as independent Gaussian widths, raise the bent FWHM by less than 1 arcsec and the 0.2 mm value from 84 to 87 arcsec. These figures suit a beam narrowed by a crystal monochromator. The full natural Kα1 line, a Lorentzian worth about 38 arcsec here, would with the same divergence raise the two widths to about 225 and 104 arcsec. At the edges of a 5 mm high beam, the sideways tilt of the surface and its drop away from the axis together shift the Bragg setting by about 0.1 arcsec. The bending strain gradient through the film contributes about 0.01 arcsec or less. Non-uniform illumination, non-uniform curvature and interference with substrate scattering are left out. The first two replace the uniform box by another distribution of local tilts. The full set of values is in the numerical output below.

A broad curve by itself therefore does not establish mosaic. Nor does a curved wafer rule it out: the width left after the bending contribution has been accounted for still needs an explanation.

Calculated quantities

```
X-ray wavelength: 0.15406 nm
Film plane spacing: 0.1432 nm
Bragg angle: 32.54 deg; sine 0.5379
Film thickness: 200 nm
Substrate thickness: 175 um
Mismatch strain: 0.70 %
Bending radius, thin-film formula: 3.646 m
Bending radius, sliced elastic energy: 3.658 m
Beam width: 2.00 mm
Illuminated length: 3.718 mm
Bending box W: 1.0198 mrad = 210.3 arcsec
Ray-traced W: 210.3 arcsec
Thickness breadth b: 94.2 arcsec
sinc-squared FWHM / b: 0.8859
Flat perfect film FWHM: 83.5 arcsec
Bent perfect film FWHM: 214.3 arcsec
Quadrature estimate: 226.3 arcsec
Bent / flat peak height: 0.408
Beam 0.1 mm: W 10.5, FWHM 83.7 arcsec
Beam 0.2 mm: W 21.0, FWHM 84.4 arcsec
Beam 0.5 mm: W 52.6, FWHM 89.6 arcsec
Beam 1.0 mm: W 105.2, FWHM 113.6 arcsec
Beam 2.0 mm: W 210.3, FWHM 214.3 arcsec
Peak shift per mm translation: 56.6 arcsec
False Gaussian mosaic FWHM: 193.5 arcsec
False lateral domain length: 140.4 nm
Lattice sum: L/R 40.0, FWHM 39.85 mrad
Lattice sum: L/R 20.0, FWHM 20.10 mrad
Lattice exit change over 20 mrad rock: 1.509 mrad
Lattice thickness width / formula: 1.0034
Lattice domain width / formula: 1.0113
Rough residual divergence: 12.0 arcsec
Rough relative wavelength spread: 1.5e-04
Wavelength-spread width: 19.7 arcsec
Bent FWHM with both spreads: 214.7 arcsec
Beam height for axial tilt: 5.0 mm
Axial-tilt shift at beam edge: 0.0309 arcsec
Bending strain-gradient width: 0.0072 arcsec
Half-width of wafer piece: 10.0 mm
Bow: 13.7 um; bow / thickness 0.078
Gravity / film curvature: 0.86 %
```
